\section*{Onsager cavity field in a Cu--Pd surface layer: limits and scaling}

\subsection*{1. Model and closure}

Setting: one atomic layer of Cu and Pd on the (001) face of a copper wiring film, treated as a rigid square lattice of spacing $a$. Site variable $p_i=1$ for Pd, $0$ for Cu; mean $c$. Up to terms linear in $p_i$,
\begin{equation}
H=\tfrac12\sum_{i\ne j}V_{ij}\,p_ip_j ,\qquad V_{ij}=V^{\rm PdPd}_{ij}+V^{\rm CuCu}_{ij}-2V^{\rm CuPd}_{ij}.
\end{equation}
Conventions: $V(\mathbf k)=\sum_j V_{ij}e^{i\mathbf k\cdot(\mathbf R_j-\mathbf R_i)}$; $\langle\cdot\rangle$ is the zone average; $\beta=1/k_BT$; $\alpha_{ij}$ is the covariance of $p_i,p_j$ divided by $c(1-c)$, so $\alpha_0=1$.

Add a weak site energy $h_ip_i$. Mean-field linear response, with the reaction field $\Lambda\,\delta p_i$ removed, reads
\begin{equation}
\delta p_i=-x\Big[h_i+\sum_jV_{ij}\delta p_j-\Lambda\,\delta p_i\Big],\qquad x=\beta c(1-c).
\end{equation}
The fluctuation theorem gives $\delta p_{\mathbf k}=-x\,\alpha(\mathbf k)h_{\mathbf k}$, hence
\begin{equation}
\alpha(\mathbf k)=\frac{1}{1+x[V(\mathbf k)-\Lambda]} .
\end{equation}
A disturbance at $i$ induces $\delta p_j/\delta p_i=\alpha_{ij}/\langle\alpha\rangle$. The field it sends back fixes $\Lambda=\langle V\alpha\rangle/\langle\alpha\rangle$. Multiply (3) by its denominator and average:
\begin{equation}
\langle\alpha\rangle+x\big(\langle V\alpha\rangle-\Lambda\langle\alpha\rangle\big)=1
\;\Rightarrow\;\langle\alpha\rangle=1,\quad \Lambda=\langle V\alpha\rangle .
\end{equation}

\subsection*{2. Dimensional analysis}

Keep nearest neighbours, energy $V_1$. Then $V(\mathbf k)=4V_1\gamma$ with $\gamma=\frac12(\cos k_xa+\cos k_ya)$. One dimensionless coupling remains:
\begin{equation}
\kappa=\frac{4c(1-c)|V_1|}{k_BT}=\frac{T_0}{T},\qquad \mu\equiv1-x\Lambda .
\end{equation}
$T_0$ is the instability temperature for $\Lambda=0$. Shifting $\mathbf k$ by $(\pi,\pi)/a$ reverses $V$, so $\mu$ depends on $|V_1|$. The peak $\mathbf Q$ is $(\pi,\pi)/a$ for ordering ($V_1>0$) and $0$ for clustering ($V_1<0$).

With $t=\kappa/\mu$ and the complete elliptic integral $\mathrm K(m)$ of parameter $m=t^2$, the condition $\langle\alpha\rangle=1$ becomes
\begin{equation}
\mu=\frac2\pi\mathrm K(t^2),\qquad \kappa=\frac{2t}{\pi}\mathrm K(t^2),\qquad 0<t<1 .
\end{equation}
$\kappa(t)$ rises monotonically from 0 to $\infty$: each $T>0$ has one solution with $t<1$, and the layer has no instability at $T>0$.

Observables follow from $r=t/(1-t)$. Expanding $1/\alpha$ about $\mathbf Q$ as $(\mu-\kappa)(1+\xi^2q^2)$,
\begin{equation}
\alpha(\mathbf Q)=\frac{r}{\kappa},\qquad \xi=\frac a2\sqrt r,\qquad
\alpha_1=-\,\mathrm{sgn}(V_1)\frac{\mu-1}{\kappa},
\end{equation}
where $\alpha_1$ is the nearest-neighbour value and $\Lambda=4V_1\alpha_1$.

\subsection*{3. Temperature}

\textbf{High $T$, $\kappa\ll1$.} Insert $\frac2\pi\mathrm K(t^2)=1+\frac{t^2}{4}+\frac{9t^4}{64}+\dots$ and eliminate $t$:
\begin{equation}
\mu=1+\frac{\kappa^2}{4}+\frac{\kappa^4}{64}+\dots,\qquad
\alpha(\mathbf Q)=1+\kappa+\tfrac34\kappa^2+\dots
\end{equation}
For $\Lambda=0$ the peak is $1/(1-\kappa)=1+\kappa+\kappa^2+\dots$; the cavity term enters at second order.

\textbf{Low $T$, $\kappa\gg1$.} Put $\delta=1-t$, $m'=1-t^2$ and use
$2\mathrm K=\ln\frac{16}{m'}+\frac{m'}{4}\big(\ln\frac{16}{m'}-2\big)+\dots$:
\begin{equation}
\pi\kappa=\ln\frac8\delta-\frac\delta2\Big(\ln\frac8\delta+1\Big)+\dots
\;\Rightarrow\;
r=\frac{e^{\pi\kappa}}{8}+\frac{\pi\kappa-1}{2}+\dots
\end{equation}
To leading order $\mu=\kappa$, $|\alpha_1|=1-1/\kappa$ and $\xi=a\,e^{\pi\kappa/2}/(4\sqrt2)$.

\textbf{Crossover.} Define it by contact of the leading forms $1+\kappa^2/4$ and $\kappa$. Their difference is $(\kappa/2-1)^2$, so they touch at $\kappa=2$, i.e. $T_\times=T_0/2$. The full solution there has $\mu=$ 2.03.

\subsection*{4. Composition and interaction}

$T_0\propto|V_1|$. With $c=\frac12+u$, $4c(1-c)=1-4u^2$: $T_0$ is largest at $c=\frac12$, with a quadratic correction. For $c\to0$, $k_BT_0=4c|V_1|(1-c)$, so at fixed $T$ the dilute layer enters the high-$T$ regime.

The Pd--Pd neighbour probability is $c^2+c(1-c)\alpha_1$. For $c\to0$ at fixed $\beta V_1$ it tends to $c^2(1-\beta V_1)$. Non-negativity then requires $k_BT\ge V_1$ for ordering. At $c=\frac12$ it equals $\frac14(1+\alpha_1)$, which is positive because $\mu-\kappa=1/\alpha(\mathbf Q)<1$.

\subsection*{5. Dimensionality}

For any lattice let $V_{\min}<0$ be the minimum of $V(\mathbf k)$. Divergence of $\alpha(\mathbf Q)$ requires $\mu=x|V_{\min}|$; then $\langle\alpha\rangle=1$ gives
\begin{equation}
k_BT_c=\frac{c(1-c)|V_{\min}|}{W},\qquad W=\Big\langle\frac{1}{1+V(\mathbf k)/|V_{\min}|}\Big\rangle .
\end{equation}
Watson's integrals for nearest neighbours are
\begin{align}
W_{\rm sc}&=\frac{\sqrt6}{32\pi^3}\,\Gamma(\tfrac1{24})\Gamma(\tfrac5{24})\Gamma(\tfrac7{24})\Gamma(\tfrac{11}{24}),\\
W_{\rm bcc}&=\frac{\Gamma(\frac14)^4}{4\pi^3},\qquad
W_{\rm fcc}=\frac{9\,\Gamma(\frac13)^6}{2^{14/3}\pi^4}\quad(\text{clustering}),
\end{align}
that is 1.516, 1.393 and 1.345.

\textbf{fcc ordering.} $V=4V_1S$, $S=c_xc_y+c_yc_z+c_zc_x$, where $c_x,c_y,c_z$ are the cosines of the angles $\phi_i=k_ia_0/2$ and $a_0$ is the cubic cell edge. $S$ is linear in each cosine, so its minimum lies at a corner of the cube of cosines: $S=-1$. The line $\phi_x=0$, $\phi_y=\pi$ has $S=-1$ for every $\phi_z$. With transverse deviations $u,v$,
\begin{equation}
S+1\simeq\tfrac12\big[(1-c_z)u^2+(1+c_z)v^2\big].
\end{equation}
The integral over $u,v$ diverges logarithmically: $W=\infty$, $T_c=0$, as for the single layer.

\textbf{Stacked layers.} Place identical layers directly above each other, with interlayer coupling of magnitude $\eta|V_1|$. Keeping $T_0$ of one layer, the instability lies at $T_c=T_0/\kappa_c$,
\begin{equation}
\kappa_c(\eta)=\frac1\pi\int_0^\pi\!dq\,\frac{2}{\pi E}\mathrm K\!\Big(\frac1{E^2}\Big),\quad E=1+\frac\eta2(1-\cos q).
\end{equation}
For $\eta\ll1$ the integrand tends to $\frac1\pi\ln[8/(E-1)]$. Since $\ln(1-\cos q)$ averages to $-\ln2$,
\begin{equation}
\kappa_c\simeq\frac1\pi\ln\frac{32}{\eta}.
\end{equation}
For $\eta\gg1$, integrating over $q$ first gives
\begin{equation}
\kappa_c=\Big\langle\frac{1}{\sqrt{(1-\gamma)(1-\gamma+\eta)}}\Big\rangle\simeq\frac{C}{\sqrt\eta},\qquad C=\big\langle(1-\gamma)^{-1/2}\big\rangle,
\end{equation}
with $C=$ 1.29. At $\eta=1$, $W_{\rm sc}=\frac32\kappa_c$.

\textbf{Terrace width.} For $L\gg a$, $\xi=L$ is reached at
\begin{equation}
\kappa_L\simeq\frac1\pi\ln\frac{32L^2}{a^2}.
\end{equation}
Thus $\eta$ and $(a/L)^2$ set the same leading crossover temperature.

\subsection*{6. Numbers for the model layer}

Assumed parameters: $V_1=$ 40 meV (ordering), $c=$ 0.5, $a=$ 0.25 nm. Then $T_0=$ 464 K and $T_\times=$ 232 K. At $T_0$ the peak is finite: $\alpha(\mathbf Q)=$ 3.82.

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $\kappa$ & $\alpha_1$ & $\alpha(\mathbf Q)$ & $\xi$ (nm)\\ \hline
1200 & 0.387 & −0.0976 & 1.54 & 0.0964\\
600 & 0.774 & −0.200 & 2.63 & 0.178\\
300 & 1.55 & −0.409 & 11.6 & 0.530\\
200 & 2.32 & −0.574 & 80.4 & 1.71
\end{tabular}
\end{center}

At 300 K the reaction-field coefficient is $\Lambda=$ −65.5 meV. For an assumed terrace width $L=$ 20 nm, $\xi=L$ at 119 K. For a stack with assumed $\eta=$ 0.01, the small-$\eta$ form gives $T_c=$ 181 K.